# Spurious gap states in a two-band k·p model: the threshold curvature

## What dimensions and symmetry fix

A two-band k·p model along one axis has three parameters: the gap $E_g$ (an energy), the interband coupling $P$ (energy times length), and the residual conduction curvature $A$ (energy times length squared). The sign of $P$ cannot matter, because reversing the sign of one basis function reverses $P$ and leaves the spectrum unchanged. The only dimensionless combination of the parameters that respects this is a function of
$$\alpha=\frac{AE_g}{P^2}.$$
If real-wavevector states enter the gap once $A$ is sufficiently negative, the threshold must therefore have the form
$$A_{\rm th}=-c\,\frac{P^2}{E_g},$$
with $c$ a pure number. Dimensions cannot give $c$, nor exclude $c=0$. The competition between the conduction diagonal and the coupling decides it, and the result is $c=1$.

## The model

Energies are measured from the valence edge. The conduction and valence envelopes, in that order, obey
$$H(k)=\begin{pmatrix}E_g+Ak^2 & iPk\\ -iPk & 0\end{pmatrix},\qquad E_g>0,\quad P\neq0 .$$
The zero in the lower corner is the flat valence diagonal. The coefficient $A$ collects the free-electron term and the influence of bands left out of the model. With $h=\hbar^2/2m_0$, write $A=h\gamma$ and $P^2=hE_p$, so that $\gamma$ is dimensionless and $E_p$ is an energy.

A gap state here means an eigenvalue with $0<E<E_g$ at real $k$. In a healthy two-band model of this kind, energies in the gap have only imaginary $k$, so that waves decay.

## First contribution: the conduction diagonal alone

Set $P=0$. The levels are $E_g+Ak^2$ and $0$. For $A<0$ the conduction level falls and meets the valence level at
$$k_*=\sqrt{E_g/|A|}.$$
On the way down it crosses the whole gap. Beyond $k_*$ the upper level is the valence basis state, at energy zero. Without coupling, any negative $A$ gives gap states.

## Second contribution: the coupling alone

Set $A=0$. The eigenvalue condition is $E(E-E_g)=P^2k^2$, with upper root
$$E_+=\frac{E_g}{2}+\sqrt{\frac{E_g^2}{4}+P^2k^2}\;\ge E_g .$$
The coupling pushes the two levels apart, and the gap stays clean. Near $k=0$ the upward push is $P^2k^2/E_g$.

## Both together

The eigenvalue condition is
$$(E_g+Ak^2-E)(-E)-(iPk)(-iPk)=0 .$$
Since $(iPk)(-iPk)=P^2k^2$, this becomes
$$E(E-E_g-Ak^2)=P^2k^2 .$$
Moving the term in $A$ to the right gives
$$E(E-E_g)=k^2(P^2+AE),\qquad k^2=\frac{E(E-E_g)}{P^2+AE}.\tag{1}$$

For $0<E<E_g$ the numerator is negative. Real $k$ then requires a negative denominator, $P^2+AE<0$. This is impossible for $A\ge0$. For $A<0$ it means
$$E>E_\infty,\qquad E_\infty=\frac{P^2}{|A|}.$$
Such an energy lies in the gap if and only if $E_\infty<E_g$. Hence gap states exist if and only if
$$\boxed{A<-\frac{P^2}{E_g}\quad\Longleftrightarrow\quad \gamma<-\frac{E_p}{E_g}}\tag{2}$$
and they fill the window $E_\infty<E<E_g$.

They belong to the upper band. The product of the two eigenvalues is $\det H=-P^2k^2$, so for $k\neq0$ one level is negative and the other positive.

## The shape of the upper band

Let $x=k^2$ and differentiate $E^2-(E_g+Ax)E-P^2x=0$ with respect to $x$:
$$(2E-E_g-Ax)\frac{dE}{dx}=P^2+AE .$$
On the upper branch the bracket equals the positive root of the discriminant, so
$$\frac{dE_+}{dx}=\frac{P^2+AE_+}{\sqrt{(E_g+Ax)^2+4P^2x}} .\tag{3}$$
The sign is that of $P^2+AE_+$. This could vanish only at $E_+=-P^2/A$, where equation (1) would demand $E_+(E_+-E_g)=0$. Away from threshold that is impossible at finite $k$. The slope therefore keeps the sign it has at $k=0$, which is the sign of $P^2+AE_g$.

For $A<0$ there are three cases.

- **Above threshold,** $-P^2/E_g<A<0$: the band rises from $E_g$ towards $E_\infty>E_g$.
- **At threshold:** the eigenvalues have sum $E_g-P^2k^2/E_g$ and product $-P^2k^2$. They are $E_g$ and $-P^2k^2/E_g$, so the upper band is completely flat.
- **Below threshold,** $A<-P^2/E_g$: the band falls from $E_g$ towards $E_\infty<E_g$, inside the gap.

To see that $E_\infty$ is the limit, write $P^2+AE=A(E-E_\infty)$ in equation (1):
$$E_+-E_\infty=\frac{E_+(E_+-E_g)}{Ak^2}.$$
For $A<0$ the energy $E_+$ stays between $E_g$ and $E_\infty$, so the right side vanishes as $k\to\infty$. To leading order below threshold,
$$E_+-E_\infty\simeq\frac{E_\infty(E_g-E_\infty)}{|A|k^2}.\tag{4}$$

The gap states are not confined to large wavevectors. They begin next to $k=0$, just under $E_g$. What belongs to large $k$ is their accumulation: an unlimited range of wavevectors is compressed into a narrow interval above $E_\infty$.

## Why the plateau exists

The second row of the eigenvalue equation, with amplitudes $u_c$ and $u_v$, reads $-iPk\,u_c=E\,u_v$. Therefore
$$\frac{|u_v|^2}{|u_c|^2}=\frac{P^2k^2}{E^2}.$$
For $A<0$ the upper energy stays finite, so this ratio diverges with $k$: the upper state becomes valence-like. At $k_*$ both diagonal elements are zero, so $E_+=|P| k_*$ and the two weights are equal.

Far beyond $k_*$ the conduction diagonal lies a distance $|A|k^2-E_g$ below the flat valence diagonal. The coupling is small compared with this distance, since $Pk/(|A|k^2)\to0$. Second-order perturbation theory gives the upward push on the valence state:
$$\Delta E\simeq\frac{P^2k^2}{|A|k^2-E_g}\;\longrightarrow\;\frac{P^2}{|A|}.$$
The squared coupling and the separation both grow as $k^2$, so their ratio is finite. The flat diagonal adds no dispersion of its own. If $|A|$ is too large, the levels separate too quickly, the push falls short of $E_g$, and the state remains in the gap.

## The threshold is also a mass condition

At $k=0$ equation (3) gives $dE_+/dx=A+P^2/E_g$. Setting this equal to $h\,m_0/m_c$ defines the band-edge mass $m_c$:
$$\frac{m_0}{m_c}=\gamma+\frac{E_p}{E_g}=\gamma-\gamma_{\rm th}.\tag{5}$$
The margin above threshold is the inverse mass in units of $1/m_0$. A $\gamma$ obtained from a positive mass, with the same $E_p$ and $E_g$ that enter the Hamiltonian, cannot satisfy condition (2), and so gives no gap states. In this continuum model, gap states signal an inconsistent parameter set. A negative $\gamma$ by itself does not.

## Numbers for a GaN channel

Along the c axis of GaN, the s-like conduction state couples to the z-like valence state, which makes a two-band description reasonable if spin–orbit mixing with the other valence states is neglected. Rough typical inputs are $E_g=3.4$ eV, $m_c=0.20\,m_0$ and $E_p=20$ eV. With $h=0.0381$ eV nm², $P=\sqrt{0.0381\times20}=0.873$ eV nm. The threshold and the consistent curvature are
$$\gamma_{\rm th}=-\frac{20}{3.4}=-5.88,\qquad \gamma=\frac1{0.20}-5.88=-0.88 .$$
Locating the onset of gap states by diagonalization alone also gives $-5.88$. The consistent plateau is at $20/0.882=22.7$ eV, far above the gap.

For contrast, take the deliberately inconsistent $\gamma=-8$, with $E_g$ and $E_p$ held fixed. Then
$$E_\infty=\frac{20}{8}=2.5\ \text{eV},\qquad E_g-E_\infty=0.9\ \text{eV}.$$
The inverse mass is negative, $m_0/m_c=-8+5.88=-2.12$. The character changes at $k_*=\sqrt{3.4/0.3048}=3.34$ nm⁻¹, where $E_+=2.92$ eV. Equation (4) puts the level 1 meV above the plateau near 86 nm⁻¹.

The Brillouin-zone edge, for a rough period of 0.52 nm, is at $\pi/0.52=6.04$ nm⁻¹. There the upper band is already at 2.67 eV. Discarding wavevectors outside the zone would remove the accumulation but leave gap states between 2.67 and 3.4 eV.

## What a mesh adds

**Staggered mesh.** Put the valence envelope midway between conduction points of spacing $a$. A first difference acting on $e^{ikz}$ gives
$$\frac{e^{ika}-1}{a}=e^{ika/2}\,\frac{2i}{a}\sin\frac{ka}{2}.$$
The phase can be absorbed in the basis. Every $k^2$ becomes $K^2=(4/a^2)\sin^2(ka/2)$, and the argument leading to (2) is unchanged.

In a 5 nm slab with the conduction envelope zero at both walls, there are $5/a-1$ conduction points. For $\gamma=-8$ the number of gap levels is 49 at $a=0.10$ nm and 99 at $a=0.05$ nm: as many as there are conduction points. Refining the mesh adds gap states instead of converging their number. For the consistent $\gamma$ both counts are zero. Its first level lies 0.073 eV above $E_g$ and moves by 0.02 meV between the meshes.

**Central difference.** Put both envelopes on the same points. The coupling becomes $P\sin(ka)/a$, which vanishes at $ka=\pi$, while the diagonal there is $E_g+4A/a^2$. For $A<0$ the upper level at that point is
$$\max\!\left(0,\;E_g-\frac{4|A|}{a^2}\right)<E_g .$$
It lies in the gap, or at its lower edge, in which case the band has crossed the whole gap on the way. On a long periodic mesh every negative $A$ therefore gives gap states: the protecting coupling has been switched off where it is needed.

For the consistent GaN value and $a=0.25$ nm,
$$3.4-\frac{4\times0.03362}{0.25^2}=1.25\ \text{eV}.$$
A ring of 100 points has 25 gap states at this spacing and 24 at $a=0.10$ nm. This failure comes from the discretization, not from condition (2).

## What valence curvature adds

Replace the lower diagonal by $Bk^2$ with $B<0$. The eigenvalue condition becomes
$$(E-E_g-Ak^2)(E-Bk^2)=P^2k^2 .$$
To find where the upper band meets $E_g$, set $E=E_g$ and divide by $k^2\neq0$:
$$-A(E_g-Bk^2)=P^2\quad\Longrightarrow\quad k_r^2=\frac{P^2+AE_g}{AB}.\tag{6}$$
For $-P^2/E_g<A<0$ this is positive. At large $k$ both diagonals fall as $k^2$ while the coupling grows only as $k$, so the upper band also falls without limit and passes through the gap. The plateau is gone, and with unlimited $k$ any negative $A$ gives gap states. Condition (2) depends on the flat diagonal.

For GaN, a rough mass of $0.15\,m_0$ along c for the light, z-like hole gives $B=h\gamma_v$ with $\gamma_v=5.88-1/0.15=-0.78$. Equation (6) then yields $k_r=25.4$ nm⁻¹, about four times the zone-edge value. A staggered mesh reaches at most $K=2/a$. At $a=0.10$ nm this is 20 nm⁻¹, and the slab has no gap states; at $a=0.05$ nm it is 40 nm⁻¹, and nine appear. For these parameters the staggered mesh stays clean if $a>2/25.4\approx0.08$ nm.

## A remedy and its price

Set $A=0$ and refit the coupling to the same mass. Equation (5) gives $E_p=E_g m_0/m_c=3.4/0.20=17$ eV. For $B\le0$ and $0<E<E_g$,
$$(E-E_g)(E-Bk^2)<0,\qquad P^2k^2\ge0,$$
so no real $k$ solves the eigenvalue condition. With $B=0$ the same sign argument covers the central difference, whose squared coupling is also non-negative. There it removes only the gap states: since $\sin^2(ka)$ is the same at $ka$ and $\pi-ka$, on a ring with an even number of points every conduction level, except the one at $ka=\pm\pi/2$ when the ring contains that wavevector, still has a spurious, rapidly oscillating copy, the lowest exactly at $E_g$. The computed counts are zero for the central ring at $a=0.25$ nm and for the staggered slab at $a=0.05$ nm. The slab remains clean when $B$ is refitted to the same hole mass.

The price is a 15% reduction of $E_p$ relative to 20 eV. The electron band-edge mass survives, but interband matrix elements and the dispersion away from $k=0$ change, and with $B=0$ the hole mass $m_0E_g/E_p$ goes from $0.17\,m_0$ to $0.20\,m_0$ unless $B$ is refitted.

## Weighing the model against a real gate stack

The GaN inputs are rough, including $E_p$. With $E_p=14$ eV and the mass held fixed, the threshold moves to $-4.12$ and the consistent $\gamma$ to $+0.88$; the margin stays at 5. A mass 10% larger, a rough allowance for anisotropy, lowers the margin by 0.45. With $\gamma$ and $E_p$ fixed, a gap smaller by 0.07 eV, roughly the size of the change between low and room temperature, shifts the threshold by $-0.12$. A valence splitting of 0.03 eV, treated as a larger effective gap, shifts it by $+0.05$. None of these approaches the margin. Among the assumptions sized here, the flat valence diagonal has the largest effect on the threshold: with the negative $B$ used above, dropping it moves the formal threshold from $-5.88$ to zero, though for the consistent $\gamma$ the new gap states lie far outside the zone. The sign of $B$ is itself uncertain. At $E_p=20$ eV a hole mass above $0.17\,m_0$ makes $B$ positive, and the consistent $\gamma$, being negative, then has no gap states at any $k$ in the continuum. A positive $B$ is not safe in general: for $A>0$ and $B>0$ the lower band rises through $E=0$ at $k^2=(P^2-BE_g)/(AB)$. At $E_p=14$ eV this happens for a hole mass above $0.24\,m_0$.

Gate fields affect the slab levels more than the threshold. At 1 MV/cm the potential changes by 0.03 eV over $1/k_*$ for $\gamma=-8$, small beside the 0.9 eV window, so a local band picture is reasonable. Across 5 nm the drop is 0.5 eV, larger than the 0.073 eV confinement energy; the flat slab is not a prediction of a device subband. A sheet density of $10^{13}$ cm⁻² in one parabolic subband gives a Fermi energy of 0.12 eV, against a thermal energy of 0.026 eV at 300 K. By Gauss's law that charge goes with an interface field of roughly 2 MV/cm, which about doubles the potential drop over $1/k_*$ next to the interface. The same charge screens the field deeper in, so the drop across 5 nm stays below the 1 eV that a uniform 2 MV/cm would give. The gas is degenerate, which changes the occupation of the levels but not the condition for their existence.

For tunnelling, the consistent model gives a midgap decay constant of 2.0 nm⁻¹. In a uniform field $F$ the semiclassical interband exponent is
$$\frac{2}{eF}\int_0^{E_g}\sqrt{\frac{E(E_g-E)}{P^2+AE}}\;dE,$$
which is 36 at 3 MV/cm, roughly the breakdown field. It becomes 35 with the valence curvature $B$ used above and 39 with $E_p=14$ eV. Interband tunnelling is then negligible in this estimate, which omits defects and phonons. With $\gamma=-8$, energies between 2.5 and 3.4 eV have real $k$ instead of a decay constant. A transport calculation would find propagating states there, and a charge calculation that filled them all as conduction states, counting both envelopes, would give a density growing with mesh refinement. The remaining bands and the atomic structure of the oxide interface are outside the model. The full set of values is in the numerical output.

## Computed values

```
hbar^2/2m0: 0.03810 eV nm^2
Gap Eg: 3.40 eV
Electron mass: 0.20 m0
Coupling energy Ep: 20.0 eV
Coupling P: 0.8729 eV nm
Consistent gamma: -0.8824
Consistent A: -0.03362 eV nm^2
Threshold gamma, formula: -5.8824
Threshold gamma, diagonalization: -5.8824
Threshold A: -0.22412 eV nm^2
Margin gamma_fit - gamma_th: 5.0000
Inconsistent gamma: -8.0
Inconsistent A: -0.30480 eV nm^2
m0/mc at inconsistent gamma: -2.118
Plateau, inconsistent, formula: 2.5000 eV
Plateau, inconsistent, k=1e4/nm: 2.5000 eV
Plateau, consistent: 22.67 eV
Spurious window width: 0.900 eV
Character flip k*, inconsistent: 3.340 1/nm
Upper band at that k*: 2.915 eV
Character flip k*, consistent: 10.06 1/nm
Zone edge pi/c (c=0.52 nm): 6.042 1/nm
Upper band at zone edge, inconsistent: 2.674 eV
Mid-window energy: 2.950 eV
k at mid-window: 3.111 1/nm
k at 1 meV above plateau: 85.89 1/nm
Midgap decay constant, consistent: 2.025 1/nm
5 nm slab gap states, gamma=-8, a=0.10 nm: 49
5 nm slab gap states, gamma=-8, a=0.05 nm: 99
Same slab, consistent gamma, a=0.10 nm: 0
Same slab, consistent gamma, a=0.05 nm: 0
First slab level above Eg, a=0.05 nm: 0.07333 eV
Its shift from a=0.10 to 0.05 nm: 0.0177 meV
Central mesh a=0.25 nm: lowest gap state: 1.248 eV
Central ring 100 points, gap states, a=0.25 nm: 25
Central ring 100 points, gap states, a=0.10 nm: 24
Cure A=0: refitted Ep: 17.00 eV
Cure: electron mass: 0.2000 m0
Cure: gap states, central ring a=0.25 nm: 0
Cure: gap states, slab a=0.05 nm: 0
Rough light-hole mass along c: 0.15 m0
Residual valence gamma_v: -0.7843
Gap re-entry k with gamma_v: 25.39 1/nm
Slab gap states with gamma_v, a=0.10 nm: 0
Slab gap states with gamma_v, a=0.05 nm: 9
Cure with valence curvature: gap states: 0
Threshold gamma if Ep=14 eV: -4.118
Consistent gamma if Ep=14 eV: 0.882
Threshold shift, gap 0.07 eV smaller: -0.1237
Threshold shift, 0.03 eV valence splitting: 0.0514
Potential drop over 1/k* at 1 MV/cm: 0.0299 eV
Interband tunnel exponent at 3 MV/cm: 36.1
Fermi energy at 1e13 cm^-2, one subband: 0.120 eV
Thermal energy at 300 K: 0.0259 eV
Margin change, mass 10% heavier: -0.455
```
